# Kitaev exchange from cancelled hopping in edge-sharing j = 1/2 octahedra: verification in Python

```python
"""Kitaev exchange on a 90-degree edge-sharing bond of two t2g^5 ions.

Result under test: one hole per site in the j=1/2 doublet, ligand-mediated
hopping t between yz and zx, gives, at second order in t and for
t^2/(U-3J_H) << lam << U-3J_H, H = const + K S1z S2z with
    K = -8 J_H t^2 / (3 (U-3J_H)(U-J_H)).
U: intra-orbital repulsion; J_H: Hund coupling; lam: spin-orbit coupling of
the hole (lam l.s); orbitals yz, zx, xy carry the labels x, y, z = 0, 1, 2.
The reference side is an explicit antisymmetric two-hole space (66 states).
Energies are in eV inside the program.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
one2 = np.eye(2)
levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c], levi[b, a, c] = 1, -1
l_eff = -1j * levi
spin_orbit = sum(np.kron(l_eff[c], sigma[c] / 2) for c in range(3))
doublet = sum(np.kron(np.eye(3)[:, [a]], sigma[a]) for a in range(3)) / np.sqrt(3)

# ---- hole spin-orbit operator from the true d-shell angular momentum ----
m = np.arange(2, -3, -1)
raising = np.diag(np.sqrt(6 - m[1:] * (m[1:] + 1)), 1)
L_d = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)]
r = 1 / np.sqrt(2)
t2g = np.array([[0, 1j * r, 0, 1j * r, 0], [0, -r, 0, r, 0],
                [-1j * r, 0, 0, 0, 1j * r]]).T
L_t2g = [t2g.conj().T @ L @ t2g for L in L_d]
for c in range(3):
    assert np.allclose(L_t2g[c], -l_eff[c])
electron_so = sum(np.kron(L_t2g[c], sigma[c] / 2) for c in range(3))
spin_turn = np.kron(np.eye(3), sigma[1])
assert np.allclose(spin_turn @ (-electron_so.T) @ spin_turn, spin_orbit)
so_levels = np.linalg.eigvalsh(spin_orbit)
assert np.allclose(so_levels, [-1, -1, .5, .5, .5, .5])
assert np.allclose(spin_orbit @ doublet, -doublet)
for c in range(3):
    total_j = np.kron(l_eff[c], one2) + np.kron(np.eye(3), sigma[c] / 2)
    assert np.allclose(doublet.conj().T @ total_j @ doublet, sigma[c] / 2)


# ---- ligand-mediated hopping from a cluster with all metal-ligand bonds ----
def canonical_block(H, P):
    """Effective Hamiltonian of the lowest levels in the model space P."""
    n = P.shape[1]
    energy, vec = np.linalg.eigh(H)
    u, s, vh = np.linalg.svd(P.conj().T @ vec[:, :n])
    assert s.min() > 0.5
    W = u @ vh
    return W @ np.diag(energy[:n]) @ W.conj().T


def cluster_hopping(t_pd, gap, removed=None):
    metals = [np.array([0, 0, 0]), np.array([1, 1, 0])]
    steps = [sgn * np.eye(3, dtype=int)[c] for c in range(3) for sgn in (1, -1)]
    ligands = sorted({tuple(int(v) for v in M + d) for M in metals for d in steps})
    ligands = [x for x in ligands if x != removed]
    size = 6 + 3 * len(ligands)
    H = np.zeros((size, size))
    H[6:, 6:] = gap * np.eye(size - 6)
    v_sigma = -2 * t_pd
    for im, M in enumerate(metals):
        for il, X in enumerate(ligands):
            d = np.array(X) - M
            if d @ d != 1:
                continue
            for a in range(3):
                i, j = [q for q in range(3) if q != a]
                for c in range(3):
                    triple = d[i] * d[j] * d[c]
                    v = np.sqrt(3) * triple * v_sigma + t_pd * (
                        (c == i) * d[j] + (c == j) * d[i] - 2 * triple)
                    H[3 * im + a, 6 + 3 * il + c] = v
                    H[6 + 3 * il + c, 3 * im + a] = v
    return canonical_block(H, np.eye(size)[:, :6])[:3, 3:]


t_pd, ligand_gap = 0.1, 4.0
t_formula = t_pd**2 / ligand_gap
path_1 = np.zeros((3, 3))
path_1[1, 0] = 1.0
path_2 = path_1.T
both_paths = path_1 + path_2
T_cluster = cluster_hopping(t_pd, ligand_gap)
T_single = cluster_hopping(t_pd, ligand_gap, removed=(1, 0, 0))
# tolerance covers the next order, about ten times (t_pd/gap)^2
assert np.allclose(T_cluster, t_formula * both_paths, atol=0.02 * t_formula)
assert np.allclose(T_single, t_formula * path_2, atol=0.02 * t_formula)


# ---- projection of hopping on the doublet ----
def project(T):
    return doublet.conj().T @ np.kron(T, one2) @ doublet


rng = np.random.default_rng(4)
T_random = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
formula = (np.trace(T_random) * one2
           + 1j * np.einsum('abc,ab,cij->ij', levi, T_random, sigma)) / 3
assert np.allclose(project(T_random), formula)
assert np.allclose(project(path_1), -1j * sigma[2] / 3)
assert np.allclose(project(path_2), 1j * sigma[2] / 3)
assert np.allclose(project(both_paths), 0)

# ---- antisymmetric two-hole space of the bond ----
pairs = [(p, q) for p in range(12) for q in range(p + 1, 12)]
A = np.zeros((144, 66))
for n, (p, q) in enumerate(pairs):
    A[12 * p + q, n], A[12 * q + p, n] = r, -r
double = np.array([p // 6 == q // 6 for p, q in pairs])
on_site_2 = np.array([p >= 6 and q >= 6 for p, q in pairs])
site_state = [np.vstack([doublet, 0 * doublet]), np.vstack([0 * doublet, doublet])]
P = np.sqrt(2) * A.T @ np.kron(site_state[0], site_state[1])
assert np.allclose(P.conj().T @ P, np.eye(4))


def one_body(h):
    return A.T @ (np.kron(h, np.eye(12)) + np.kron(np.eye(12), h)) @ A


def hopping(T):
    h = np.zeros((12, 12), complex)
    h[:6, 6:] = np.kron(T, one2)
    return one_body(h + h.conj().T)


def interaction(U, J):
    V = np.zeros((144, 144))
    for site in range(2):
        for s in range(2):
            for w in range(2):
                def pos(a, b):
                    return 12 * (6 * site + 2 * a + s) + 6 * site + 2 * b + w
                for a in range(3):
                    for b in range(3):
                        col = pos(a, b)
                        if a == b:
                            V[col, col] += U
                            for c in range(3):
                                if c != a:
                                    V[pos(c, c), col] += J
                        else:
                            V[col, col] += U - 2 * J
                            V[pos(b, a), col] += J
    return A.T @ V @ A


SO_pair = one_body(np.kron(np.eye(2), spin_orbit))


def second_order(T, U, J, lam):
    X = (hopping(T) @ P)[double]
    H0 = (lam * SO_pair + interaction(U, J))[np.ix_(double, double)]
    return -X.conj().T @ np.linalg.solve(H0 + 2 * lam * np.eye(len(H0)), X)


def exact_effective(T, U, J, lam):
    return canonical_block(lam * SO_pair + interaction(U, J) + hopping(T), P)


def exchange(H):
    """Matrix J_ab in H = const + sum J_ab S1a S2b."""
    return np.array([[np.trace(H @ np.kron(sigma[a], sigma[b])).real
                      for b in range(3)] for a in range(3)])


def K_closed(U, J, t):
    return -8 * J * t**2 / (3 * (U - 3 * J) * (U - J))


U, J_H, lam, t = 3.0, 0.3, 0.15, 0.1
T = t * both_paths

# ---- two-hole multiplets and their weights after one hop ----
levels = np.linalg.eigvalsh(interaction(U, J_H)[np.ix_(on_site_2, on_site_2)])
assert np.allclose(levels, [U - 3 * J_H] * 9 + [U - J_H] * 5 + [U + 2 * J_H])
S_ops = [one_body(np.kron(np.eye(6), s / 2)) for s in sigma]
triplet = sum(S @ S for S in S_ops) / 2
moved = (hopping(T) @ P) * on_site_2[:, None]
W_total = moved.conj().T @ moved
W_triplet = moved.conj().T @ triplet @ moved
zz = np.kron(sigma[2], sigma[2])
assert np.allclose(W_total, 2 * t**2 / 3 * np.eye(4))
assert np.allclose(W_triplet, t**2 / 18 * (7 * np.eye(4) + 3 * zz))
top_singlet = np.zeros(66)
for c in range(3):
    top_singlet[pairs.index((6 + 2 * c, 7 + 2 * c))] = 1 / np.sqrt(3)
assert np.allclose(top_singlet @ moved, 0)
# the moved hole leaves the doublet: site 2 then has one j=1/2, one j=3/2 hole
assert np.allclose(SO_pair @ moved, -0.5 * moved)

# ---- closed formula, for several parameters and all three bond types ----
for u_test, j_test, t_test in [(3, .3, .1), (2, .4, .07), (5, 1.2, .2)]:
    for axis in range(3):
        T_bond = np.zeros((3, 3))
        i, j = [q for q in range(3) if q != axis]
        T_bond[i, j] = T_bond[j, i] = t_test
        expected = np.zeros((3, 3))
        expected[axis, axis] = K_closed(u_test, j_test, t_test)
        assert np.allclose(exchange(second_order(T_bond, u_test, j_test, 0)),
                           expected, atol=1e-12)
K_lead = -8 * J_H * t**2 / (3 * U**2)
small = 1e-4
K_small = exchange(second_order(T, U, small, 0))[2, 2]
assert abs(K_small / (-8 * small * t**2 / (3 * U**2)) - 1) < 1e-3

# ---- no Hund coupling: no exchange, also with spin-orbit splitting kept ----
no_hund = exchange(second_order(T, U, 0, lam))
assert np.allclose(no_hund, 0, atol=1e-12)
X_small = exchange(second_order(T, U, small, lam))
K_linear = -8 * small * t**2 / (3 * (U + 1.5 * lam)**2)
assert abs(X_small[2, 2] / K_linear - 1) < 1e-3
assert abs(X_small[0, 0]) < 1e-3 * abs(K_linear)

# ---- controls: one path alone, and direct xy-xy hopping ----
one_path = exchange(second_order(t * path_1, U, 0, lam))
assert np.allclose(one_path, 4 * t**2 / (9 * U) * np.diag([-1, -1, 1]), atol=1e-12)
t_direct = 0.05
direct = exchange(second_order(T + t_direct * np.diag([0, 0, 1]), U, 0, lam))
assert np.allclose(direct, 4 * t_direct**2 / (9 * U) * np.eye(3), atol=1e-12)

# ---- exact diagonalization ----
weak = 0.1 * both_paths * t
X_weak = exchange(exact_effective(weak, U, J_H, lam))
X_pert = exchange(second_order(weak, U, J_H, lam))
assert np.allclose(X_weak, X_pert, atol=0.01 * abs(X_pert[2, 2]))
rest = [np.abs(exchange(exact_effective(x * both_paths, U, 0, lam))).max()
        for x in (0.04, 0.02)]
assert rest[1] <= rest[0] / 12 + 1e-12   # exchange vanishes at every order in t; only rounding is left
X_lam = exchange(second_order(T, U, J_H, lam))
X_exact = exchange(exact_effective(T, U, J_H, lam))
X_exact0 = exchange(exact_effective(T, U, 0, lam))
for X in (X_lam, X_exact):
    assert np.allclose(X, np.diag(np.diag(X)), atol=1e-11)
    assert abs(X[0, 0] - X[1, 1]) < 1e-11

H_closed = second_order(T, U, J_H, 0)
K = exchange(H_closed)[2, 2]
meV = 1000
print(f"U = {U:.2f} eV, J_H = {J_H:.2f} eV")
print(f"lambda = {lam:.2f} eV, t = {t:.2f} eV")
print(f"doublet-quartet gap 3 lambda/2 = {1.5 * lam:.3f} eV")
print(f"ligand test: t_pd = {t_pd:.2f} eV, Delta = {ligand_gap:.1f} eV")
print(f"  t_pd^2/Delta = {t_formula * meV:.4f} meV")
print(f"  cluster yz-zx hopping = {T_cluster[0, 1] * meV:.4f} meV")
print(f"  cluster xy-xy hopping = {abs(T_cluster[2, 2]) * meV:.4f} meV (size)")
for name, path in (("path 1", path_1), ("path 2", path_2), ("sum", both_paths)):
    amp = t * project(path)[0, 0].imag * meV
    print(f"{name}: up-up amplitude / i = {amp + 0.0:.3f} meV")
print(f"triplet energy U-3J_H = {levels[0]:.2f} eV")
print(f"singlet energy U-J_H = {levels[9]:.2f} eV")
print(f"top singlet U+2J_H = {levels[14]:.2f} eV")
print(f"total weight/t^2 = {W_total[0, 0].real / t**2:.4f}")
print(f"triplet weight/t^2, parallel = {W_triplet[0, 0].real / t**2:.4f}")
print(f"triplet weight/t^2, antiparallel = {W_triplet[1, 1].real / t**2:.4f}")
print(f"energy shift, parallel = {H_closed[0, 0].real * meV:.4f} meV")
print(f"energy shift, antiparallel = {H_closed[1, 1].real * meV:.4f} meV")
print(f"K leading in J_H/U = {K_lead * meV:.4f} meV")
print(f"K closed formula = {K_closed(U, J_H, t) * meV:.4f} meV")
print(f"K from resolvent, no lambda = {K * meV:.4f} meV")
print(f"K closed formula = {K * charge / k_boltzmann:.2f} K (kelvin)")
print("second order with lambda kept:")
print(f"  K = {(X_lam[2, 2] - X_lam[0, 0]) * meV:.4f} meV")
print(f"  Heisenberg J = {X_lam[0, 0] * meV:.5f} meV")
print("exact diagonalization, 66 states:")
print(f"  K = {(X_exact[2, 2] - X_exact[0, 0]) * meV:.4f} meV")
print(f"  Heisenberg J = {X_exact[0, 0] * meV:.5f} meV")
print("exact diagonalization at J_H = 0:")
print(f"  K = {(X_exact0[2, 2] - X_exact0[0, 0]) * meV:.5f} meV")
print(f"  Heisenberg J = {X_exact0[0, 0] * meV:.5f} meV")
print(f"t^2/(lambda J_H) = {t**2 / (lam * J_H):.3f}")
print("J_H (eV) | K closed (meV) | K with lambda (meV)")
for j_scan in (0.1, 0.2, 0.3, 0.4):
    X = exchange(second_order(T, U, j_scan, lam))
    print(f"  {j_scan:.1f} | {K_closed(U, j_scan, t) * meV:.4f}"
          f" | {(X[2, 2] - X[0, 0]) * meV:.4f}")
print("one path only, J_H = 0, second order:")
print(f"  Jxx = {one_path[0, 0] * meV:.4f} meV, Jzz = {one_path[2, 2] * meV:.4f} meV")
print(f"direct hopping t' = {t_direct:.2f} eV added, J_H = 0, second order:")
print(f"  Heisenberg J = {direct[0, 0] * meV:.4f} meV")
print("checks complete")
```

Output:

```
U = 3.00 eV, J_H = 0.30 eV
lambda = 0.15 eV, t = 0.10 eV
doublet-quartet gap 3 lambda/2 = 0.225 eV
ligand test: t_pd = 0.10 eV, Delta = 4.0 eV
  t_pd^2/Delta = 2.5000 meV
  cluster yz-zx hopping = 2.4876 meV
  cluster xy-xy hopping = 0.0000 meV (size)
path 1: up-up amplitude / i = -33.333 meV
path 2: up-up amplitude / i = 33.333 meV
sum: up-up amplitude / i = -0.000 meV
triplet energy U-3J_H = 2.10 eV
singlet energy U-J_H = 2.70 eV
top singlet U+2J_H = 3.60 eV
total weight/t^2 = 0.6667
triplet weight/t^2, parallel = 0.5556
triplet weight/t^2, antiparallel = 0.2222
energy shift, parallel = -6.1141 meV
energy shift, antiparallel = -5.4086 meV
K leading in J_H/U = -0.8889 meV
K closed formula = -1.4109 meV
K from resolvent, no lambda = -1.4109 meV
K closed formula = -16.37 K (kelvin)
second order with lambda kept:
  K = -1.1835 meV
  Heisenberg J = 0.00000 meV
exact diagonalization, 66 states:
  K = -1.2674 meV
  Heisenberg J = 0.00000 meV
exact diagonalization at J_H = 0:
  K = -0.00000 meV
  Heisenberg J = 0.00000 meV
t^2/(lambda J_H) = 0.222
J_H (eV) | K closed (meV) | K with lambda (meV)
  0.1 | -0.3406 | -0.2922
  0.2 | -0.7937 | -0.6740
  0.3 | -1.4109 | -1.1835
  0.4 | -2.2792 | -1.8824
one path only, J_H = 0, second order:
  Jxx = -1.4815 meV, Jzz = 1.4815 meV
direct hopping t' = 0.05 eV added, J_H = 0, second order:
  Heisenberg J = 0.3704 meV
checks complete
```
